# Moliere and universal screening compared at equal reduced and physical distance: verification in Python

```python
"""
Result under test: at reduced radius x = 1 the Moliere and universal screening
functions are near 0.425 and 0.416. At one physical distance r their arguments
differ, and ln(V_U/V_M) is a shape term plus a length term. The sum can be larger
or smaller in size than the shape term alone.

Symbols: V(r) = Z1 Z2 e^2/(4 pi eps0 r) phi(r/a); a_F Firsov length (Moliere),
a_U universal length, a_L Lindhard length; lam = a_U/a_F;
s(x) = -d ln(phi)/d ln(x). Example: Be meeting Sb in InSb, at r = a_F.
Lengths are in pm and energies in keV, except in the free-atom density and
electronic stopping calculations, which work in Hartree atomic units.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from pyscf import gto
from pyscf.scf import atom_hf

MOLIERE = (np.array([0.35, 0.55, 0.10]), np.array([0.3, 1.2, 6.0]))
UNIVERSAL = (np.array([0.1818, 0.5099, 0.2802, 0.02817]),
             np.array([3.2, 0.9423, 0.4028, 0.2016]))
BOHR_PM = const.physical_constants["Bohr radius"][0] * 1e12
HARTREE_KEV = const.physical_constants["Hartree energy in eV"][0] / 1000
COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e12 / 1000  # keV pm
PREFACTOR = (9 * math.pi**2 / 128) ** (1 / 3)


def phi(x, law):
    c, b = law
    return float(np.sum(c * np.exp(-b * x)))


def slope(x, law):
    c, b = law
    return float(x * np.sum(c * b * np.exp(-b * x)) / phi(x, law))


def firsov(z1, z2):
    return PREFACTOR * BOHR_PM / (math.sqrt(z1) + math.sqrt(z2)) ** (2 / 3)


def universal_length(z1, z2):
    return PREFACTOR * BOHR_PM / (z1**0.23 + z2**0.23)


def lindhard(z1, z2):
    return PREFACTOR * BOHR_PM / math.sqrt(z1 ** (2 / 3) + z2 ** (2 / 3))


def potential(r, z1, z2, length, law):
    return COULOMB * z1 * z2 / r * phi(r / length, law)


# --- Screening values at x = 1, checked by explicit power series
phi_m, phi_u = phi(1, MOLIERE), phi(1, UNIVERSAL)
for law, value in ((MOLIERE, phi_m), (UNIVERSAL, phi_u)):
    series = sum(c * sum((-b) ** n / math.factorial(n) for n in range(60))
                 for c, b in zip(*law))
    assert abs(series - value) < 1e-11
assert round(phi_m, 3) == 0.425 and round(phi_u, 3) == 0.416


# --- Thomas-Fermi function by shooting: does the Moliere sum approximate it?
def tf_rhs(x, y):
    return [y[1], max(y[0], 0.0) ** 1.5 / math.sqrt(x)]


def hits_zero(x, y):
    return y[0]


def turns_up(x, y):
    return y[1]


hits_zero.terminal = True
turns_up.terminal = True


def tf_start(initial_slope, x):
    g = initial_slope
    value = 1 + g * x + 4 / 3 * x**1.5 + 0.4 * g * x**2.5 + x**3 / 3
    deriv = g + 2 * x**0.5 + g * x**1.5 + x**2
    return [value, deriv]


x_start = 1e-3
steep, shallow = -1.7, -1.5
for _ in range(32):
    middle = 0.5 * (steep + shallow)
    path = solve_ivp(tf_rhs, (x_start, 15), tf_start(middle, x_start),
                     events=(hits_zero, turns_up), rtol=1e-8, atol=1e-10)
    if len(path.t_events[0]):
        steep = middle
    elif len(path.t_events[1]):
        shallow = middle
    else:
        break
phi_tf = solve_ivp(tf_rhs, (x_start, 1), tf_start(middle, x_start),
                   rtol=1e-9, atol=1e-11).y[0, -1]
assert abs(phi_tf - phi_m) < 0.005

# --- Logarithmic slope: finite differences, growth, and first-order error
for law in (MOLIERE, UNIVERSAL):
    for x in (0.3, 1.0, 4.0):
        h = 1e-4
        numeric = -(math.log(phi(x * math.exp(h), law))
                    - math.log(phi(x * math.exp(-h), law))) / (2 * h)
        assert abs(numeric - slope(x, law)) < 1e-6
s_values = [slope(x, UNIVERSAL) for x in np.linspace(0.05, 10, 400)]
assert np.all(np.diff(s_values) > 0)


def first_order_error(h):
    exact = math.log(phi(math.exp(-h), UNIVERSAL) / phi_u)
    return exact - slope(1, UNIVERSAL) * h


assert abs(first_order_error(0.02) / first_order_error(0.01) - 4) < 0.1

# --- The Be-Sb pair at equal physical distance
Z_BE, Z_SB, Z_IN = 4, 51, 49
MASS_BE, MASS_SB = 9.012, 121.76
a_f, a_u = firsov(Z_BE, Z_SB), universal_length(Z_BE, Z_SB)
a_l = lindhard(Z_BE, Z_SB)
lam = a_u / a_f
r = a_f
v_m = potential(r, Z_BE, Z_SB, a_f, MOLIERE)
v_u = potential(r, Z_BE, Z_SB, a_u, UNIVERSAL)
v_l = potential(r, Z_BE, Z_SB, a_l, MOLIERE)
shape_one = math.log(phi_u / phi_m)
table = []
for x in (0.5, 1.0, 2.0, 5.0):
    shape = math.log(phi(x, UNIVERSAL) / phi(x, MOLIERE))
    length = quad(lambda y: slope(y, UNIVERSAL) / y, x / lam, x)[0]
    total = math.log(potential(x * a_f, Z_BE, Z_SB, a_u, UNIVERSAL)
                     / potential(x * a_f, Z_BE, Z_SB, a_f, MOLIERE))
    assert abs(shape + length - total) < 1e-9
    table.append((x, shape, length, total))
assert abs(table[1][3]) > 2 * abs(table[1][1])   # larger at x = 1
assert abs(table[2][3]) < abs(table[2][1])       # smaller at x = 2
assert abs(table[3][3]) < abs(table[3][1])       # smaller at x = 5

# --- Equal nuclei: predicted window of smaller difference against direct scan
power = 1 / 3 - 0.23
lam_limit = brentq(lambda q: phi(1 / q, UNIVERSAL) - phi_m**2 / phi_u, 1.0, 1.5)
z_low = 2 ** (1 / (3 * power))
z_high = (2 ** (1 / 3) * lam_limit) ** (1 / power)
smaller = []
for z in range(2, 84):
    length_f = firsov(z, z)
    ratio = (potential(length_f, z, z, universal_length(z, z), UNIVERSAL)
             / potential(length_f, z, z, length_f, MOLIERE))
    if abs(math.log(ratio)) < abs(shape_one):
        smaller.append(z)
assert smaller == [z for z in range(2, 84) if z_low < z < z_high]

# --- Forces, and turning point at fixed centre-of-mass energy
force_m = v_m / r * (1 + slope(r / a_f, MOLIERE))
force_u = v_u / r * (1 + slope(r / a_u, UNIVERSAL))
step = 1e-3
for force, length, law in ((force_m, a_f, MOLIERE), (force_u, a_u, UNIVERSAL)):
    numeric = (potential(r - step, Z_BE, Z_SB, length, law)
               - potential(r + step, Z_BE, Z_SB, length, law)) / (2 * step)
    assert abs(numeric / force - 1) < 1e-5
turn_u = brentq(lambda q: potential(q, Z_BE, Z_SB, a_u, UNIVERSAL) - v_m,
                0.5 * r, 2 * r)
shift_exact = turn_u / r - 1
shift_estimate = math.log(v_u / v_m) / (1 + slope(r / a_u, UNIVERSAL))
assert abs(shift_estimate / shift_exact - 1) < 0.1
lab_energy = v_m * (MASS_BE + MASS_SB) / MASS_SB

# Equal reduced radius one, each law with its own length
v_u_own = potential(a_u, Z_BE, Z_SB, a_u, UNIVERSAL)
assert abs(v_u_own / v_m - phi_u / (phi_m * lam)) < 1e-12


# --- Pair energy from frozen free-atom Hartree-Fock densities (atomic units)
class FreeAtom:
    def __init__(self, symbol, charge, spin, shells):
        basis = [[l, [start * ratio**i, 1.0]]
                 for l, count, start, ratio in shells for i in range(count)]
        self.charge = charge
        self.mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: basis},
                         spin=spin, verbose=0)
        result = next(iter(atom_hf.get_atm_nrhf(self.mol).values()))
        energy, _, coeff, occ = result
        self.dm = (coeff * occ) @ coeff.T
        kinetic = np.einsum("ij,ji->", self.mol.intor("int1e_kin"), self.dm)
        self.virial = -energy / kinetic
        self.log_t = np.linspace(math.log(1e-5), math.log(40), 4000)
        t = np.exp(self.log_t)
        rho = self.density(t)
        inside = cumulative_trapezoid(4 * np.pi * t**3 * rho,
                                      self.log_t, initial=0)
        outer = cumulative_trapezoid(4 * np.pi * t**2 * rho,
                                     self.log_t, initial=0)
        self.count = inside[-1]
        self.t_potential = charge - inside - t * (outer[-1] - outer)

    def density(self, t):
        points = np.zeros((len(t), 3))
        points[:, 2] = t
        ao = self.mol.eval_gto("GTOval_sph", points)
        return np.maximum(np.einsum("pi,pi->p", ao @ self.dm, ao), 0.0)

    def potential(self, t):
        return np.interp(np.log(t), self.log_t, self.t_potential) / t


be = FreeAtom("Be", Z_BE, 0, [(0, 13, 0.03, 2.5)])
sb = FreeAtom("Sb", Z_SB, 3,
              [(0, 17, 0.04, 2.6), (1, 13, 0.05, 2.6), (2, 9, 0.2, 2.6)])
for atom in (be, sb):
    assert abs(atom.virial - 1) < 2e-3
    assert abs(atom.count - atom.charge) < 2e-3

r_au = r / BOHR_PM
node_u, weight_u = np.polynomial.legendre.leggauss(120)
node_v, weight_v = np.polynomial.legendre.leggauss(60)
u_max = math.acosh(2 * 25 / r_au)
u = 0.5 * u_max * (node_u + 1)
v = 0.5 * np.pi * (node_v + 1)
U, W = np.meshgrid(u, v, indexing="ij")
xi, eta = np.cosh(U), np.cos(W)
weights = (np.outer(0.5 * u_max * weight_u, 0.5 * np.pi * weight_v)
           * 2 * np.pi * (r_au / 2) ** 3 * (xi**2 - eta**2)
           * np.sinh(U) * np.sin(W)).ravel()
dist_be = (r_au / 2 * (xi + eta)).ravel()
dist_sb = (r_au / 2 * (xi - eta)).ravel()
rho_be, rho_sb = be.density(dist_be), sb.density(dist_sb)
assert abs(weights @ rho_be - Z_BE) < 0.01
assert abs(weights @ rho_sb - Z_SB) < 0.05
point = np.array([r_au])
electro = Z_BE * sb.potential(point)[0] - weights @ (rho_be * sb.potential(dist_sb))
swapped = Z_SB * be.potential(point)[0] - weights @ (rho_sb * be.potential(dist_be))
assert abs(electro / swapped - 1) < 3e-3


def overlap_energy(coefficient, exponent):
    change = (rho_be + rho_sb) ** exponent - rho_be**exponent - rho_sb**exponent
    return coefficient * (weights @ change)


kinetic_part = overlap_energy(0.3 * (3 * np.pi**2) ** (2 / 3), 5 / 3)
exchange_part = overlap_energy(-0.75 * (3 / np.pi) ** (1 / 3), 4 / 3)
v_frozen = (electro + kinetic_part + exchange_part) * HARTREE_KEV
phi_frozen = v_frozen * r / (COULOMB * Z_BE * Z_SB)
assert abs(v_frozen / v_u - 1) < 0.2

# --- Inelastic loss: Lindhard-Scharff stopping, Oen-Robinson local form
mass_au = MASS_BE * const.atomic_mass / const.m_e
speed = math.sqrt(2 * lab_energy / HARTREE_KEV / mass_au)
stopping = (8 * np.pi * Z_BE ** (7 / 6) * Z_SB * speed
            / (Z_BE ** (2 / 3) + Z_SB ** (2 / 3)) ** 1.5)
loss = (stopping * 0.045 / (np.pi * (a_f / BOHR_PM) ** 2)
        * math.exp(-0.3 * r / a_f) * HARTREE_KEV)
bond = 280.0
v_neighbour = potential(bond, Z_BE, Z_IN, universal_length(Z_BE, Z_IN), UNIVERSAL)

# --- Output
for name, law in (("Moliere", MOLIERE), ("universal", UNIVERSAL)):
    for c, b in zip(*law):
        print(f"{name} term c={c:g}, b={b:g}, value at x=1: {c*math.exp(-b):.6f}")
print(f"phi Moliere(1) = {phi_m:.5f}, phi universal(1) = {phi_u:.5f}")
print(f"phi Thomas-Fermi(1), numerical (last digit uncertain) = {phi_tf:.5f}")
print(f"universal/Moliere - 1 at x=1 = {100*(phi_u/phi_m-1):.2f} %")
print(f"sum of universal coefficients = {UNIVERSAL[0].sum():.5f}")
print(f"slopes s(1): Moliere {slope(1,MOLIERE):.4f}, universal {slope(1,UNIVERSAL):.4f}")
print(f"length prefactor C = {PREFACTOR:.5f}, Bohr radius = {BOHR_PM:.4f} pm")
print(f"Coulomb constant e^2/(4 pi eps0) = {COULOMB:.5f} keV pm")
print(f"charges: Be {Z_BE}, Sb {Z_SB}, In {Z_IN}; masses: Be {MASS_BE}, Sb {MASS_SB} u")
print(f"a_F = {a_f:.4f} pm, a_U = {a_u:.4f} pm, a_L = {a_l:.4f} pm")
print(f"lam = a_U/a_F = {lam:.5f}, ln(lam) = {math.log(lam):.5f}")
print(f"at r=a_F: universal argument = {r/a_u:.5f}, phi_U = {phi(r/a_u,UNIVERSAL):.5f}")
print(f"bare Coulomb energy at r=a_F = {COULOMB*Z_BE*Z_SB/r:.3f} keV")
print(f"V Moliere = {v_m:.3f} keV, V universal = {v_u:.3f} keV")
print(f"V_U/V_M - 1 at r=a_F = {100*(v_u/v_m-1):.2f} %")
print(f"first-order length term s_U(1) ln(lam) = {slope(1,UNIVERSAL)*math.log(lam):.5f}")
for x, shape, length, total in table:
    print(f"r/a_F={x:g}: ln ratio shape {shape:+.4f}, length {length:+.4f}, total {total:+.4f}")
print(f"Moliere with Lindhard length at same r: V = {v_l:.3f} keV")
print(f"V_U/V_M - 1 with Lindhard length = {100*(v_u/v_l-1):.2f} %")
print(f"each at own x=1: V_U(a_U) = {v_u_own:.3f} keV, V_U(a_U)/V_M(a_F)-1 = {100*(v_u_own/v_m-1):.2f} %")
print(f"equal nuclei: smaller difference for {z_low:.2f} < Z < {z_high:.2f}")
print(f"integer Z found by scan: {smaller[0]} to {smaller[-1]}; upper lam limit {lam_limit:.4f}")
print(f"force Moliere = {force_m:.4f} keV/pm, universal = {force_u:.4f} keV/pm")
print(f"force ratio universal/Moliere - 1 = {100*(force_u/force_m-1):.2f} %")
print(f"universal turning point at energy V_M = {turn_u:.4f} pm")
print(f"turning-point shift: exact {100*shift_exact:.2f} %, estimate {100*shift_estimate:.2f} %")
print(f"Be laboratory energy to reach r=a_F (Moliere) = {lab_energy:.3f} keV")
print(f"frozen densities: V = {v_frozen:.3f} keV, screening = {phi_frozen:.4f}")
print(f"frozen parts: electrostatic {electro*HARTREE_KEV:.3f}, kinetic {kinetic_part*HARTREE_KEV:.3f}, exchange {exchange_part*HARTREE_KEV:.3f} keV")
print(f"frozen relative to Moliere {100*(v_frozen/v_m-1):+.1f} %, to universal {100*(v_frozen/v_u-1):+.1f} %")
print(f"estimated inelastic loss = {loss:.3f} keV, {100*loss/lab_energy:.2f} % of Be energy")
print(f"neighbour In at {bond:.0f} pm (rough): V universal = {v_neighbour:.6f} keV")
print("finished without a failed check")
```

Running it gives:

```
Moliere term c=0.35, b=0.3, value at x=1: 0.259286
Moliere term c=0.55, b=1.2, value at x=1: 0.165657
Moliere term c=0.1, b=6, value at x=1: 0.000248
universal term c=0.1818, b=3.2, value at x=1: 0.007411
universal term c=0.5099, b=0.9423, value at x=1: 0.198724
universal term c=0.2802, b=0.4028, value at x=1: 0.187299
universal term c=0.02817, b=0.2016, value at x=1: 0.023027
phi Moliere(1) = 0.42519, phi universal(1) = 0.41646
phi Thomas-Fermi(1), numerical (last digit uncertain) = 0.42400
universal/Moliere - 1 at x=1 = -2.05 %
sum of universal coefficients = 1.00007
slopes s(1): Moliere 0.6540, universal 0.6989
length prefactor C = 0.88534, Bohr radius = 52.9177 pm
Coulomb constant e^2/(4 pi eps0) = 1.43996 keV pm
charges: Be 4, Sb 51, In 49; masses: Be 9.012, Sb 121.76 u
a_F = 10.7161 pm, a_U = 12.1822 pm, a_L = 11.6142 pm
lam = a_U/a_F = 1.13682, ln(lam) = 0.12823
at r=a_F: universal argument = 0.87965, phi_U = 0.45367
bare Coulomb energy at r=a_F = 27.412 keV
V Moliere = 11.655 keV, V universal = 12.436 keV
V_U/V_M - 1 at r=a_F = 6.70 %
first-order length term s_U(1) ln(lam) = 0.08962
r/a_F=0.5: ln ratio shape +0.0025, length +0.0516, total +0.0541
r/a_F=1: ln ratio shape -0.0207, length +0.0856, total +0.0648
r/a_F=2: ln ratio shape -0.0872, length +0.1417, total +0.0545
r/a_F=5: ln ratio shape -0.4190, length +0.2535, total -0.1655
Moliere with Lindhard length at same r: V = 12.268 keV
V_U/V_M - 1 with Lindhard length = 1.37 %
each at own x=1: V_U(a_U) = 10.042 keV, V_U(a_U)/V_M(a_F)-1 = -13.84 %
equal nuclei: smaller difference for 9.36 < Z < 16.83
integer Z found by scan: 10 to 16; upper lam limit 1.0626
force Moliere = 1.7990 keV/pm, universal = 1.8998 keV/pm
force ratio universal/Moliere - 1 = 5.61 %
universal turning point at energy V_M = 11.1466 pm
turning-point shift: exact 4.02 %, estimate 3.96 %
Be laboratory energy to reach r=a_F (Moliere) = 12.518 keV
frozen densities: V = 12.342 keV, screening = 0.4502
frozen parts: electrostatic 9.369, kinetic 3.099, exchange -0.126 keV
frozen relative to Moliere +5.9 %, to universal -0.8 %
estimated inelastic loss = 0.164 keV, 1.31 % of Be energy
neighbour In at 280 pm (rough): V universal = 0.000312 keV
finished without a failed check
```
